# Sine-Basis Luttinger Wells: Exact Kinetic Elements and the Squared-Momentum Error: verification in Python

```python
# Result under test: for holes between hard walls (0 < z < L) the Luttinger
# Hamiltonian in a sine basis needs the exact kz^2 elements (n pi/L)^2.
# Squaring the truncated N x N momentum matrix P makes the diagonal element of
# a fixed state n too small by about the fraction 8/(pi^2 M), M = N or N+1, and its
# spectrum does not approach the hard-wall spectrum.
# Symbols: g1,g2,g3 Luttinger parameters; H0 = hbar^2/(2 m0); kx,ky in-plane
# wave vector; slope = e*field. Lengths in nm, energies in meV (hole energy up).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron as skron
from scipy.sparse.linalg import eigsh

H0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18   # meV nm^2
g1, g2, g3 = 7.0, 2.0, 3.0
L = 10.0                       # nm
field = 0.02                   # MV/cm
slope = field * 1e8 * 1e3 * 1e-9   # meV/nm
kx = 0.2                       # 1/nm
so_split = 340.0               # meV, rough typical
barrier = 200.0                # meV, rough typical
eps_r = 13.0                   # rough typical
density_cm2 = 1e11             # rough typical
breakdown = 0.4                # MV/cm, rough typical
temperature = 300.0            # K

# ---- spin-3/2 matrices, order +3/2, +1/2, -1/2, -3/2
Jp = np.diag([np.sqrt(3), 2.0, np.sqrt(3)], 1).astype(complex)
J = [(Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag([1.5, .5, -.5, -1.5]).astype(complex)]


def bulk4(k):
    """Four-band Luttinger matrix, hole energy positive."""
    k = np.asarray(k, float)
    h = (g1 + 2.5 * g2) * (k @ k) * np.eye(4, dtype=complex)
    for i in range(3):
        h -= 2 * g2 * k[i]**2 * J[i] @ J[i]
        for j in range(i + 1, 3):
            h -= 2 * g3 * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return H0 * h


def bulk6(k, delta):
    """Six-band matrix built from p orbitals times spin, with L.S coupling."""
    k = np.asarray(k, float)
    orb = 6 * g3 * np.outer(k, k)
    for i in range(3):
        orb[i, i] = (g1 + 4 * g2) * k[i]**2 + (g1 - 2 * g2) * (k @ k - k[i]**2)
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]])]
    ls = np.zeros((6, 6), complex)
    for i in range(3):
        li = np.zeros((3, 3), complex)
        a, b = (i + 1) % 3, (i + 2) % 3
        li[a, b], li[b, a] = -1j, 1j
        ls += np.kron(li, pauli[i] / 2)
    return H0 * np.kron(orb, np.eye(2)) + delta / 3 * (np.eye(6) - 2 * ls)


def kz_parts(bulk, qx, qy):
    """Coefficients of kz^2, kz^1 and kz^0 of a bulk matrix."""
    zero, plus, minus = (bulk([qx, qy, s]) for s in (0, 1, -1))
    return (plus + minus) / 2 - zero, (plus - minus) / 2, zero


def sine_matrices(N):
    """Exact kz^2, kz and z elements in the first N sine functions."""
    n = np.arange(1, N + 1)
    r, c = n[:, None], n[None, :]
    odd = (r + c) % 2 == 1
    d = np.where(odd, r * r - c * c, 1)
    P = np.where(odd, -4j * r * c / (L * d), 0)
    Z = np.where(odd, -8 * L * r * c / (np.pi**2 * d**2), 0) + L / 2 * np.eye(N)
    return np.diag((n * np.pi / L)**2), P, Z


def well(N, squared=False, q=(kx, 0.0), s=slope, bulk=bulk4):
    A2, A1, A0 = kz_parts(bulk, *q)
    D, P, Z = sine_matrices(N)
    K2 = P @ P if squared else D
    return (np.kron(K2, A2) + np.kron(P, A1) + np.kron(np.eye(N), A0)
            + s * np.kron(Z, np.eye(len(A0))))


def levels(*args, **kw):
    return np.linalg.eigvalsh(well(*args, **kw))


# ---- test: four-band energies against six bands with a huge splitting
# (these energies do not depend on the signs of g2 and g3)
for k in ([.2, .1, .3], [.3, 0, .1], [.1, -.2, .15]):
    low = np.linalg.eigvalsh(bulk6(k, 1e7))[:4]
    assert np.allclose(low, np.linalg.eigvalsh(bulk4(k)), atol=2e-3)

# ---- test: matrix elements against quadrature
x, w = np.polynomial.legendre.leggauss(80)
z, w = L * (x + 1) / 2, w * L / 2
nn = np.arange(1, 9)[:, None]
phi = np.sqrt(2 / L) * np.sin(nn * np.pi * z / L)
dphi = np.sqrt(2 / L) * nn * np.pi / L * np.cos(nn * np.pi * z / L)
D, P, Z = sine_matrices(8)
assert np.allclose((dphi * w) @ dphi.T, D, atol=1e-10)
assert np.allclose(-1j * (phi * w) @ dphi.T, P, atol=1e-10)
assert np.allclose((phi * w * z) @ phi.T, Z, atol=1e-10)

# ---- test: error law of the squared momentum matrix
diag_rows = []
for N in (10, 20, 40, 80, 160, 320):
    D, P, _ = sine_matrices(N)
    lost = D - (P @ P).real
    if N >= 20:
        for n in (1, 2, 3):
            M = N if (N + n) % 2 == 0 else N + 1
            law = 8 / (np.pi**2 * M) * (1 + (2 * n * n - 1) / (3 * M * M))
            actual = lost[n - 1, n - 1] / D[n - 1, n - 1]
            assert abs(actual / law - 1) < 2 * n**4 / M**4 + 1e-9
        off_law = 8 * 1 * 3 / (L**2 * (N + 1))
        assert abs(lost[0, 2] / off_law - 1) < 10 / N**2
        assert abs(lost[0, 1]) < 1e-12
    assert np.linalg.eigvalsh(lost)[0] > -1e-9 * D[-1, -1]
    rel = lost[0, 0] / D[0, 0]
    diag_rows.append((N, 100 * rel, H0 * (g1 - 2 * g2) * lost[0, 0]))
# the same loss must appear in the assembled heavy-hole diagonal element
gap = (well(40) - well(40, True))[0, 0].real
assert abs(gap - diag_rows[2][2]) < 1e-9

# ---- test: spectrum of the squared matrix
unit = (np.pi / L)**2
p2_rows = []
for N in (20, 80, 640, 21, 81, 641):
    p = np.linalg.eigvalsh(sine_matrices(N)[1])
    assert np.allclose(p, -p[::-1], atol=1e-8)
    p2 = np.sort(p**2) / unit
    if N % 2:
        assert p2[0] < 1e-12
    else:
        assert abs(p2[1] - p2[0]) < 1e-8 and p2[1] <= 1
    p2_rows.append((N, *np.abs(p2[:3])))

# ---- test: without field the squared version is the bulk at eigenvalues of P
p = np.linalg.eigvalsh(sine_matrices(12)[1])
from_bulk = np.sort(np.concatenate([np.linalg.eigvalsh(bulk4([kx, 0, q])) for q in p]))
assert np.allclose(from_bulk, levels(12, True, s=0.0), atol=1e-7)


# ---- test: full problem by finite differences
def grid_levels(cells):
    h, m = L / cells, cells - 1
    A2, A1, A0 = kz_parts(bulk4, kx, 0.0)
    d2 = diags([-1, 2, -1], [-1, 0, 1], shape=(m, m)) / h**2
    d1 = diags([1j, -1j], [-1, 1], shape=(m, m)) / (2 * h)
    pot = diags(slope * h * np.arange(1, m + 1))
    H = (skron(d2, A2) + skron(d1, A1) + skron(identity(m), A0)
         + skron(pot, identity(4))).tocsc()
    start = np.random.default_rng(1).normal(size=4 * m).astype(complex)
    return np.sort(eigsh(H, k=6, sigma=0.0, v0=start, return_eigenvectors=False).real)[:4]


coarse, fine = grid_levels(200), grid_levels(400)
grid = fine + (fine - coarse) / 3
ritz = {N: levels(N) for N in (10, 20, 40, 80)}
assert np.max(np.abs(ritz[80][:4] - grid)) < 1e-3
for a, b in ((10, 20), (20, 40), (40, 80)):
    assert np.all(ritz[b][:4] <= ritz[a][:4] + 1e-9)
order_ratio = (ritz[20][0] - ritz[40][0]) / (ritz[40][0] - ritz[80][0])
assert 6 < order_ratio < 10        # eight for an error falling as N^-3

A2 = kz_parts(bulk4, kx, 0.0)[0]
assert np.linalg.eigvalsh(A2)[0] > 0
sq = {N: levels(N, True) for N in (20, 80, 160, 21, 81, 161)}
for N in (20, 80):
    assert np.all(sq[N] <= ritz[N] + 1e-7)
for N in (160, 161):
    assert ritz[80][0] - sq[N][0] > 1.0

# ---- size of neglected effects
hh = H0 * (g1 - 2 * g2)
hh1 = hh * unit
q = brentq(lambda q: q * np.sin(q * L / 2)
           - np.sqrt(barrier / hh - q * q) * np.cos(q * L / 2), 1e-9, np.pi / L)
hh1_finite = hh * q * q
six = levels(40, bulk=lambda k: bulk6(k, so_split))[0]
diagonal_dir = levels(40, q=(kx / np.sqrt(2), kx / np.sqrt(2)))[0]
sag = const.e * density_cm2 * 1e4 * L * 1e-9 / (8 * eps_r * const.epsilon_0) * 1e3
fermi = H0 * (g1 + g2) * 2 * np.pi * density_cm2 * 1e-14
kT = const.k * temperature / const.e * 1e3
centre = levels(40, q=(0.0, 0.0))
spacing = centre[2] - centre[0]
escape = 4 / 3 * (barrier - hh1_finite)**1.5 / (slope * np.sqrt(hh))

print(f"hbar^2/(2 m0) = {H0:.4f} meV nm^2; g1, g2, g3 = {g1}, {g2}, {g3}")
print(f"width L = {L} nm; field = {field} MV/cm; e*field = {slope:.3f} meV/nm; kx = {kx} 1/nm")
print(f"heavy-hole kz^2 energy, n=1: {hh1:.4f} meV; n=2: {4*hh1:.4f} meV")
print(f"light-hole kz^2 energy, n=1: {H0*(g1+2*g2)*unit:.4f} meV")
print("Loss in heavy-hole n=1 diagonal element when P is squared:")
for N, rel, err in diag_rows:
    print(f"  N={N:3d}: {rel:.4f} percent, {err:.5f} meV")
print("Lowest three eigenvalues of P^2 in units (pi/L)^2 (true: 1, 4, 9):")
for N, a, b, c in p2_rows:
    print(f"  N={N:3d}: {a:.4f}, {b:.4f}, {c:.4f}")
print("Lowest four levels at kx with field, exact kz^2 elements (meV):")
for N in ritz:
    print(f"  N={N:3d}: " + ", ".join(f"{e:.5f}" for e in ritz[N][:4]))
print("  finite differences, extrapolated: " + ", ".join(f"{e:.5f}" for e in grid))
print(f"  ratio of successive changes of lowest level (20-40)/(40-80): {order_ratio:.2f}")
print("Same levels from squared P (meV):")
for N in sq:
    print(f"  N={N:3d}: " + ", ".join(f"{e:.4f}" for e in sq[N][:4]))
print("Neglected or simplified effects (rough inputs):")
print(f"  barrier {barrier:.0f} meV: n=1 heavy hole (kx=0, no field) {hh1_finite:.3f} meV,"
      f" change {hh1_finite-hh1:.3f} meV")
print(f"  split-off band at {so_split:.0f} meV: lowest level at kx {six:.4f} meV,"
      f" change {six-ritz[40][0]:.4f} meV")
print(f"  direction [110] instead of [100]: {diagonal_dir:.4f} meV,"
      f" change {diagonal_dir-ritz[40][0]:.4f} meV")
print(f"  hole density {density_cm2:.1e} 1/cm2, permittivity {eps_r}: potential sag for evenly spread charge {sag:.3f} meV")
print(f"  Fermi energy scale (diagonal heavy-hole mass) {fermi:.3f} meV; kT at {temperature:.0f} K {kT:.3f} meV")
print(f"  lowest pair to next pair at kx=0, hard walls: {spacing:.3f} meV,"
      f" Boltzmann factor {np.exp(-spacing/kT):.3f}")
print(f"  field escape exponent for the heavy-hole mass alone (light-hole mixing makes it much smaller) {escape:.1f}; breakdown {breakdown} MV/cm,"
      f" {breakdown/field:.0f} times the field")
print("every check passed")
```

Output:

```
hbar^2/(2 m0) = 38.0998 meV nm^2; g1, g2, g3 = 7.0, 2.0, 3.0
width L = 10.0 nm; field = 0.02 MV/cm; e*field = 2.000 meV/nm; kx = 0.2 1/nm
heavy-hole kz^2 energy, n=1: 11.2809 meV; n=2: 45.1236 meV
light-hole kz^2 energy, n=1: 41.3633 meV
Loss in heavy-hole n=1 diagonal element when P is squared:
  N= 10: 7.3890 percent, 0.83354 meV
  N= 20: 3.8628 percent, 0.43576 meV
  N= 40: 1.9774 percent, 0.22307 meV
  N= 80: 1.0008 percent, 0.11289 meV
  N=160: 0.5035 percent, 0.05680 meV
  N=320: 0.2525 percent, 0.02849 meV
Lowest three eigenvalues of P^2 in units (pi/L)^2 (true: 1, 4, 9):
  N= 20: 0.9189, 0.9189, 8.2695
  N= 80: 0.9717, 0.9717, 8.7455
  N=640: 0.9951, 0.9951, 8.9557
  N= 21: 0.0000, 3.6866, 3.6866
  N= 81: 0.0000, 3.8880, 3.8880
  N=641: 0.0000, 3.9803, 3.9803
Lowest four levels at kx with field, exact kz^2 elements (meV):
  N= 10: 29.06795, 30.43588, 40.46347, 42.26164
  N= 20: 29.06345, 30.43222, 40.45350, 42.25258
  N= 40: 29.06286, 30.43174, 40.45225, 42.25145
  N= 80: 29.06279, 30.43168, 40.45209, 42.25131
  finite differences, extrapolated: 29.06278, 30.43167, 40.45207, 42.25129
  ratio of successive changes of lowest level (20-40)/(40-80): 7.79
Same levels from squared P (meV):
  N= 20: 16.3270, 16.3628, 19.2945, 19.3358
  N= 80: 16.8277, 16.8581, 19.7877, 19.8226
  N=160: 16.9445, 16.9738, 19.9024, 19.9360
  N= 21: 14.2220, 14.2358, 25.9698, 26.0053
  N= 81: 14.2617, 14.2728, 26.0745, 26.1013
  N=161: 14.2703, 14.2808, 26.0966, 26.1217
Neglected or simplified effects (rough inputs):
  barrier 200 meV: n=1 heavy hole (kx=0, no field) 8.496 meV, change -2.785 meV
  split-off band at 340 meV: lowest level at kx 28.8616 meV, change -0.2012 meV
  direction [110] instead of [100]: 27.4917 meV, change -1.5711 meV
  hole density 1.0e+11 1/cm2, permittivity 13.0: potential sag for evenly spread charge 1.740 meV
  Fermi energy scale (diagonal heavy-hole mass) 2.154 meV; kT at 300 K 25.852 meV
  lowest pair to next pair at kx=0, hard walls: 30.359 meV, Boltzmann factor 0.309
  field escape exponent for the heavy-hole mass alone (light-hole mixing makes it much smaller) 165.3; breakdown 0.4 MV/cm, 20 times the field
every check passed
```
